# Zeroth and first spectral moments of an isotropic two-phase composite: a numerical check

```python
"""
Result under test: for a two-phase composite, with
  s = eps2/(eps2-eps1),  F(s) = 1 - eps_eff/eps2 = integral g(x)/(s-x) dx,
the spectral measure g on [0,1] has zeroth moment p and, if the composite is
isotropic in d dimensions, first moment p(1-p)/d.
p: volume fraction of phase 1 (permittivity eps1); phase 2 has eps2.
theta: indicator of phase 1.  Permittivities are relative to vacuum.
Network cells have periodic boundaries and one phase value per node, shared
by the three forward bonds of that node.
"""
from itertools import permutations
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

SIDE = 6
NODES = SIDE**3
index = np.arange(NODES).reshape(SIDE, SIDE, SIDE)
identity = np.eye(NODES)
gradients = [identity[np.roll(index, -1, axis=j).ravel()] - identity
             for j in range(3)]


def network_tensor(theta, eps1, eps2):
    """Effective tensor from a direct solution of div(eps E) = 0."""
    eps = np.where(theta.ravel(), eps1, eps2)
    matrix = sum(D.T @ (eps[:, None] * D) for D in gradients)
    source = -np.stack([D.T @ eps for D in gradients], axis=1)
    # The constant matrix only fixes the free additive constant of phi.
    phi = np.linalg.solve(matrix + 1.0 / NODES, source)
    return np.array([[np.mean(eps * ((i == j) + gradients[i] @ phi[:, j]))
                      for j in range(3)] for i in range(3)])


def contour_moments(response, points=24):
    """Moments 0, 1, 2 from F(s) on a circle that encloses [0,1]."""
    total = [0.0, 0.0, 0.0]
    for angle in 2 * np.pi * (np.arange(points) + 0.5) / points:
        offset = 1.5 * np.exp(1j * angle)
        s = 0.5 + offset
        value = response(s)
        for order in range(3):
            total[order] = total[order] + s**order * value * offset / points
    return [np.real(item) for item in total]


def network_moments(theta):
    return contour_moments(
        lambda s: np.eye(3) - network_tensor(theta, 1 - 1 / s, 1.0))


def coated_eps(core, shell, fraction, d):
    """Neutral coated sphere (d=3) or cylinder (d=2), by boundary matching."""
    # Potentials over cos(angle): A r in core, B r + C r^(1-d) in shell,
    # r outside; outer radius 1 and core radius fraction^(1/d).
    matrix = np.array([[1, -1, -1 / fraction],
                       [core, -shell, shell * (d - 1) / fraction],
                       [0, 1, 1]], dtype=complex)
    A, B, C = np.linalg.solve(matrix, np.array([0, 0, 1], dtype=complex))
    return shell * (B - (d - 1) * C)


def single_pole_eps(eps1, eps2, fraction, d):
    s = eps2 / (eps2 - eps1)
    return eps2 * (1 - fraction / (s - (1 - fraction) / d))


# ---- Network cells: moments from direct field solutions ----
rng = np.random.default_rng(7)
noise = rng.random((SIDE, SIDE, SIDE))
# Nodes related by exchange of axes look up the same random number.
low, middle, high = np.sort(np.indices(noise.shape), axis=0)
symmetric = noise[low, middle, high] < 0.3
assert all(np.array_equal(symmetric, symmetric.transpose(order))
           for order in permutations(range(3)))
p_sym = symmetric.mean()
assert 0.05 < p_sym < 0.95
m_sym = network_moments(symmetric)
assert np.allclose(np.diag(m_sym[0]), p_sym, atol=1e-9)
assert np.allclose(np.diag(m_sym[1]), p_sym * (1 - p_sym) / 3, atol=1e-9)
print(f"Symmetric cell: p = {p_sym:.6f}")
print(f"  zeroth moment, field solution = {m_sym[0][0, 0]:.6f}")
print(f"  first moment, field solution = {m_sym[1][0, 0]:.6f}")
print(f"  p(1-p)/3 = {p_sym * (1 - p_sym) / 3:.6f}")

general = noise < 0.35
p_gen = general.mean()
m_gen = network_moments(general)
assert np.allclose(m_gen[0], p_gen * np.eye(3), atol=1e-9)
assert abs(np.trace(m_gen[1]) - p_gen * (1 - p_gen)) < 1e-9
print(f"Cell without symmetry: p = {p_gen:.6f}")
print("  first moments x, y, z =",
      " ".join(f"{v:.6f}" for v in np.diag(m_gen[1])))
print(f"  their sum = {np.trace(m_gen[1]):.6f}")
print(f"  p(1-p) = {p_gen * (1 - p_gen):.6f}")

plane = rng.random((SIDE, SIDE))
plane = plane + plane.T
columns = np.repeat((plane < np.quantile(plane, 0.4))[:, :, None],
                    SIDE, axis=2)
layers = np.zeros((SIDE, SIDE, SIDE), dtype=bool)
layers[:2] = True
for name, cell, shares in (("Columns along z", columns, [0.5, 0.5, 0]),
                           ("Layers normal to x", layers, [1, 0, 0])):
    fraction = cell.mean()
    moments = network_moments(cell)
    expected = fraction * (1 - fraction) * np.array(shares)
    assert np.allclose(np.diag(moments[0]), fraction, atol=1e-9)
    assert np.allclose(np.diag(moments[1]), expected, atol=1e-9)
    print(f"{name}: p = {fraction:.6f}")
    print("  first moments x, y, z =",
          " ".join(f"{abs(v):.6f}" for v in np.diag(moments[1])))

# Same fraction, different geometry: the second moment is not universal.
block = np.zeros((SIDE, SIDE, SIDE), dtype=bool)
block[:3, :3, :3] = True
scattered = np.zeros_like(block)
scattered[::2, ::2, ::2] = True
assert block.sum() == scattered.sum()
m_block, m_scattered = network_moments(block), network_moments(scattered)
assert abs(m_block[1][0, 0] - m_scattered[1][0, 0]) < 1e-9
assert abs(m_block[2][0, 0] - m_scattered[2][0, 0]) > 1e-6
print(f"Block and scattered cells: p = {block.mean():.6f}")
print(f"  first moment, block = {m_block[1][0, 0]:.6f}")
print(f"  first moment, scattered = {m_scattered[1][0, 0]:.6f}")
print(f"  second moment, block = {m_block[2][0, 0]:.6f}")
print(f"  second moment, scattered = {m_scattered[2][0, 0]:.6f}")

# ---- Spectrum of theta Gamma theta against the direct field solution ----
stacked = np.vstack(gradients)
projector = stacked @ np.linalg.pinv(stacked.T @ stacked,
                                   rcond=1e-10) @ stacked.T
selected = np.flatnonzero(np.tile(symmetric.ravel(), 3))
levels, vectors = np.linalg.eigh(projector[np.ix_(selected, selected)])
assert levels.min() > -1e-9 and levels.max() < 1 + 1e-9
unit_x = (selected < NODES).astype(float)
weights = (vectors.T @ unit_x)**2 / NODES
host_index = 2.3
eps_host, eps_pore = host_index**2, 1.0
s_film = eps_host / (eps_host - eps_pore)
eps_spectral = eps_host * (1 - np.sum(weights / (s_film - levels)))
eps_direct = network_tensor(symmetric, eps_pore, eps_host)[0, 0]
assert abs(eps_spectral - eps_direct) < 1e-8
print(f"Symmetric cell, air in host: eps from spectrum = {eps_spectral:.6f}")
print(f"  eps from field solution = {eps_direct:.6f}")

# Both bounds must hold for direct solutions on cells with equivalent axes.
for name, cell in (("symmetric", symmetric), ("block", block)):
    fraction = cell.mean()
    upper = single_pole_eps(eps_pore, eps_host, fraction, 3)
    lower = single_pole_eps(eps_host, eps_pore, 1 - fraction, 3)
    direct = network_tensor(cell, eps_pore, eps_host)[0, 0]
    assert lower < direct < upper
    print(f"  {name}: lower, direct, upper eps = "
          f"{lower:.4f} {direct:.4f} {upper:.4f}")

# ---- Continuum coated spheres and cylinders ----
for d in (2, 3):
    for fraction in (0.15, 0.6):
        moments = contour_moments(
            lambda s: 1 - coated_eps(1 - 1 / s, 1.0, fraction, d))
        assert abs(moments[0] - fraction) < 1e-9
        assert abs(moments[1] - fraction * (1 - fraction) / d) < 1e-9
        matched = coated_eps(eps_pore, eps_host, fraction, d).real
        formula = single_pole_eps(eps_pore, eps_host, fraction, d)
        assert abs(matched - formula) < 1e-10

# ---- Bruggeman model: band plus point weight at x = 0 ----
for fraction in (0.2, 0.5):
    c = 3 * fraction - 1
    left, right = np.sort(np.roots([9, -(2 * c + 8), c**2]).real)

    def density(x):
        return 3 * np.sqrt(max((x - left) * (right - x), 0)) / (4 * np.pi * x)

    point_weight = max(c / 2, 0)
    band, first, second = [
        quad(lambda x: x**order * density(x), left, right,
             epsabs=1e-10, limit=200)[0] for order in range(3)]
    s = 1 / (1 - 10.0)
    reconstructed = 1 - point_weight / s - quad(
        lambda x: density(x) / (s - x), left, right,
        epsabs=1e-10, limit=200)[0]
    self_consistent = brentq(
        lambda e: fraction * (10 - e) / (10 + 2 * e)
        + (1 - fraction) * (1 - e) / (1 + 2 * e), 1, 10, xtol=1e-12)
    assert abs(reconstructed - self_consistent) < 1e-7
    assert abs(point_weight + band - fraction) < 1e-7
    assert abs(first - fraction * (1 - fraction) / 3) < 1e-7
    coated_second = contour_moments(
        lambda z: 1 - coated_eps(1 - 1 / z, 1.0, fraction, 3))[2]
    assert second > 1.1 * coated_second
    print(f"Bruggeman, p = {fraction:.2f}: weight at x=0 = {point_weight:.4f}")
    print(f"  band weight = {band:.4f}, first moment = {first:.6f}")
    print(f"  second moment = {second:.6f}, "
          f"coated spheres = {coated_second:.6f}")

# ---- Porous CeO2 film: rough, round parameters ----
porosity, wavelength, thickness, diameter = 0.15, 600.0, 100.0, 10.0  # nm
photon_energy = (constants.h * constants.c
                 / (wavelength * 1e-9 * constants.e))
mu0, mu1 = porosity, porosity * (1 - porosity) / 3
n_zeroth = np.sqrt(eps_host * (1 - mu0 / s_film))
n_second = np.sqrt(eps_host * (1 - mu0 / s_film - mu1 / s_film**2))
eps_upper = coated_eps(eps_pore, eps_host, porosity, 3).real
eps_lower = coated_eps(eps_host, eps_pore, 1 - porosity, 3).real
n_upper, n_lower = np.sqrt(eps_upper), np.sqrt(eps_lower)
n_columns = np.sqrt(coated_eps(eps_pore, eps_host, porosity, 2).real)
n_water = np.sqrt(coated_eps(1.33**2, eps_host, porosity, 3).real)
n_low_host = np.sqrt(coated_eps(eps_pore, 2.2**2, porosity, 3).real)


def forward_amplitude(size, ratio):
    """Mie forward amplitude S(0); size = k radius, ratio = n_pore/n_host."""
    result = 0j
    for order in (1, 2, 3):
        def riccati(z):
            j = spherical_jn(order, z)
            return z * j, j + z * spherical_jn(order, z, derivative=True)
        inner, d_inner = riccati(ratio * size)
        outer, d_outer = riccati(size)
        y = spherical_yn(order, size)
        wave = outer + 1j * size * y
        d_wave = d_outer + 1j * (
            y + size * spherical_yn(order, size, derivative=True))
        electric = ((ratio * inner * d_outer - outer * d_inner)
                    / (ratio * inner * d_wave - wave * d_inner))
        magnetic = ((inner * d_outer - ratio * outer * d_inner)
                    / (inner * d_wave - ratio * wave * d_inner))
        result += (2 * order + 1) / 2 * (electric + magnetic)
    return result


def static_amplitude(size, ratio):
    return -1j * size**3 * (ratio**2 - 1) / (ratio**2 + 2)


ratio = 1 / host_index
assert abs(forward_amplitude(0.01, ratio)
           / static_amplitude(0.01, ratio) - 1) < 1e-3
wave_number = 2 * np.pi * host_index / wavelength
size = wave_number * diameter / 2
amplitude = forward_amplitude(size, ratio)
size_change = (amplitude / static_amplitude(size, ratio)).real - 1
n_size_shift = size_change * (eps_upper - eps_host) / (2 * n_upper)
cross_section = 4 * np.pi * amplitude.real / wave_number**2
pore_volume = np.pi * diameter**3 / 6
scattering_loss = porosity / pore_volume * cross_section * thickness
assert n_lower < n_upper < n_zeroth

print(f"CeO2 film: host index = {host_index:.2f}, host eps = {eps_host:.4f}")
print(f"Porosity = {porosity:.2f}, s = {s_film:.5f}")
print(f"Wavelength = {wavelength:.0f} nm, photon = {photon_energy:.3f} eV")
print(f"Film = {thickness:.0f} nm, pore diameter = {diameter:.0f} nm")
print(f"Film zeroth moment = {mu0:.4f}, first moment = {mu1:.4f}")
print(f"Index, zeroth moment only = {n_zeroth:.4f}")
print(f"Index, second order in contrast = {n_second:.4f}")
print(f"Isotropic upper bound: eps = {eps_upper:.4f}, index = {n_upper:.4f}")
print(f"Isotropic lower bound: eps = {eps_lower:.4f}, index = {n_lower:.4f}")
print("Index shifts from the closed-spherical-pore value:")
print(f"  other isotropic arrangement, at most = {n_lower - n_upper:+.4f}")
print(f"  columnar pores, in-plane field = {n_columns - n_upper:+.4f}")
print(f"  water in pores (index 1.33) = {n_water - n_upper:+.4f}")
print(f"  host index 2.2 instead = {n_low_host - n_upper:+.4f}")
print(f"  finite pore size (Mie) = {n_size_shift:+.6f}")
print(f"Scattering loss through film = {scattering_loss:.2e} (fraction)")
print(f"Pore diameter / film thickness = {diameter / thickness:.2f}")
print("every check passed")
```

It prints:

```
Symmetric cell: p = 0.208333
  zeroth moment, field solution = 0.208333
  first moment, field solution = 0.054977
  p(1-p)/3 = 0.054977
Cell without symmetry: p = 0.347222
  first moments x, y, z = 0.072124 0.075527 0.079009
  their sum = 0.226659
  p(1-p) = 0.226659
Columns along z: p = 0.361111
  first moments x, y, z = 0.115355 0.115355 0.000000
Layers normal to x: p = 0.333333
  first moments x, y, z = 0.222222 0.000000 0.000000
Block and scattered cells: p = 0.125000
  first moment, block = 0.036458
  first moment, scattered = 0.036458
  second moment, block = 0.013381
  second moment, scattered = 0.013346
Symmetric cell, air in host: eps from spectrum = 4.065801
  eps from field solution = 4.065801
  symmetric: lower, direct, upper eps = 3.6167 4.0658 4.1529
  block: lower, direct, upper eps = 4.1845 4.5617 4.5876
Bruggeman, p = 0.20: weight at x=0 = 0.0000
  band weight = 0.2000, first moment = 0.053333
  second moment = 0.021333, coated spheres = 0.014222
Bruggeman, p = 0.50: weight at x=0 = 0.2500
  band weight = 0.2500, first moment = 0.083333
  second moment = 0.041667, coated spheres = 0.013889
CeO2 film: host index = 2.30, host eps = 5.2900
Porosity = 0.15, s = 1.23310
Wavelength = 600 nm, photon = 2.066 eV
Film = 100 nm, pore diameter = 10 nm
Film zeroth moment = 0.1500, first moment = 0.0425
Index, zeroth moment only = 2.1556
Index, second order in contrast = 2.1210
Isotropic upper bound: eps = 4.4545, index = 2.1106
Isotropic lower bound: eps = 4.0025, index = 2.0006
Index shifts from the closed-spherical-pore value:
  other isotropic arrangement, at most = -0.1100
  columnar pores, in-plane field = -0.0350
  water in pores (index 1.33) = +0.0433
  host index 2.2 instead = -0.0865
  finite pore size (Mie) = +0.000895
Scattering loss through film = 1.71e-04 (fraction)
Pore diameter / film thickness = 0.10
every check passed
```
